# Dose-Matched Implant Profiles in Layers: Sodium Through Oxide into Silicon: a program that tests the result

```python
"""Dose-matched implant profile for SiO2 on Si, tested by binary collisions.

Result under test: let H_k(x) be the fraction of incident ions NOT at rest
deeper than x in a half-space of material k (reflected ions included).
Joining layers by H_next(entry_next) = H_k(entry_k + thickness_k) conserves
the dose; it is exact for layers that differ only in density, and otherwise
approximate, with an error measured here against a Monte Carlo calculation.
Symbols: eps = reduced energy, b = impact parameter / screening length,
R = mean depth, dR = standard deviation of depth. Units: eV and angstrom.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ndtr, ndtri

HARTREE = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
AMU = pc["atomic mass constant"][0] / pc["electron mass"][0]

# ---------------- inputs ----------------
E0, E_STOP = 20000.0, 20.0            # eV
OXIDE = 250.0                         # angstrom
DOSE = 0.01                           # ions per square angstrom
P_MAX = 1.5                           # largest impact parameter, angstrom
IONS = 20000
Z_ION, M_ION = 11, 22.99
Z_T = np.array([14, 8])               # target elements: Si, O
M_T = np.array([28.09, 16.00])
SILICON = dict(density=0.05, oxygen=0.0)
HALF = dict(density=0.025, oxygen=0.0)
SILICA = dict(density=0.066, oxygen=2.0 / 3.0)
SIGMA = np.pi * P_MAX**2

SCREEN_AU = 0.8854 / (Z_ION**0.23 + Z_T**0.23)
INV_A = 1.0 / (SCREEN_AU * BOHR)
EPS_PER_EV = SCREEN_AU * M_T / (M_ION + M_T) / (Z_ION * Z_T * HARTREE)
TRANSFER = 4 * M_ION * M_T / (M_ION + M_T)**2
MASS_RATIO = M_ION / M_T
LS = (8 * np.pi * Z_ION**(7 / 6) * Z_T
      / (Z_ION**(2 / 3) + Z_T**(2 / 3))**1.5)


def drag(mat):
    """Coefficient c in the electronic loss dE/ds = c sqrt(E)."""
    mean_ls = (1 - mat["oxygen"]) * LS[0] + mat["oxygen"] * LS[1]
    speed = np.sqrt(2 / (HARTREE * M_ION * AMU))
    return mat["density"] * mean_ls * speed * HARTREE * BOHR**2


# ---------------- two-body scattering ----------------
AMP = (0.1818, 0.5099, 0.2802, 0.02817)
DEC = (3.2, 0.9423, 0.4029, 0.2016)


def universal(r):
    return sum(c * np.exp(-k * r) for c, k in zip(AMP, DEC))


NODE, WEIGHT = np.polynomial.legendre.leggauss(48)
GAMMA, WEIGHT = np.pi / 4 * (NODE + 1), np.pi / 4 * WEIGHT


def sin2_half(eps, b, screen=universal):
    """sin^2(theta/2) from the classical scattering integral."""
    eps, b = np.broadcast_arrays(np.asarray(eps, float), np.asarray(b, float))
    low = np.maximum(b, 1e-8)
    high = 1.001 * (1 + np.sqrt(1 + 4 * eps**2 * b**2)) / (2 * eps)
    for _ in range(60):
        mid = 0.5 * (low + high)
        inside = 1 - screen(mid) / (mid * eps) - (b / mid)**2 < 0
        low, high = np.where(inside, mid, low), np.where(inside, high, mid)
    r0 = 0.5 * (low + high)
    r = r0[..., None] / np.cos(GAMMA)
    g = 1 - screen(r) / (r * eps[..., None]) - (b[..., None] / r)**2
    integral = (WEIGHT * np.sin(GAMMA) / np.sqrt(np.maximum(g, 1e-30))).sum(-1)
    return np.sin(0.5 * (np.pi - 2 * b / r0 * integral))**2


N_EPS, N_B = 120, 400
LOG_EPS = np.linspace(np.log(0.4 * E_STOP * EPS_PER_EV.min()),
                      np.log(1.05 * E0 * EPS_PER_EV.max()), N_EPS)
B_GRID = np.linspace(0, 1.001 * P_MAX * INV_A.max(), N_B)
TABLE = sin2_half(np.exp(LOG_EPS)[:, None], B_GRID[None, :]).ravel()
D_EPS, D_B = LOG_EPS[1] - LOG_EPS[0], B_GRID[1]


def lookup(log_eps, b):
    """Bilinear interpolation of sin^2(theta/2)."""
    u = np.maximum((log_eps - LOG_EPS[0]) / D_EPS, 0.0)
    v = b / D_B
    i = np.minimum(u.astype(np.int64), N_EPS - 2)
    j = np.minimum(v.astype(np.int64), N_B - 2)
    u, v = u - i, v - j
    k = i * N_B + j
    lower = TABLE[k] * (1 - v) + TABLE[k + 1] * v
    upper = TABLE[k + N_B] * (1 - v) + TABLE[k + N_B + 1] * v
    return lower * (1 - u) + upper * u


# ---------------- binary-collision transport ----------------
def transport(stack, interface, count, seed, open_surface=True):
    """Two layers; returns final state and state at first interface crossing."""
    rng = np.random.default_rng(seed)
    rate = np.array([m["density"] * SIGMA for m in stack])
    half_drag = np.array([0.5 * drag(m) for m in stack])
    oxygen = np.array([m["oxygen"] for m in stack])
    depth, path_out = np.zeros(count), np.zeros(count)
    cross_energy, cross_cos = np.zeros(count), np.zeros(count)
    layer_out = np.zeros(count, np.int64)
    crossed_out, escaped_out = np.zeros(count, bool), np.zeros(count, bool)
    ident = np.arange(count)
    x, ux, path = np.zeros(count), np.ones(count), np.zeros(count)
    root = np.full(count, np.sqrt(E0))
    layer, crossed = np.zeros(count, np.int64), np.zeros(count, bool)
    while ident.size:
        n = ident.size
        flight = rng.standard_exponential(n) / rate[layer]
        new_x = x + flight * ux
        hit = (new_x > interface) != (layer == 1)
        flight[hit] = (interface - x[hit]) / ux[hit]
        new_x[hit] = interface
        x = new_x
        path = path + flight
        root = np.maximum(root - half_drag[layer] * flight, 1e-3)
        first = hit & ~crossed
        cross_energy[ident[first]] = root[first]**2
        cross_cos[ident[first]] = ux[first]
        layer = np.where(hit, 1 - layer, layer)
        crossed = crossed | hit
        element = (rng.random(n) < oxygen[layer]).astype(np.int64)
        b = P_MAX * np.sqrt(rng.random(n)) * INV_A[element]
        energy = root * root
        s2 = lookup(np.log(energy * EPS_PER_EV[element]), b)
        s2[hit] = 0.0
        cos_cm, m = 1 - 2 * s2, MASS_RATIO[element]
        cos_lab = (cos_cm + m) / np.sqrt(1 + 2 * m * cos_cm + m * m)
        side = np.sqrt(np.maximum((1 - cos_lab**2) * (1 - ux**2), 0.0))
        ux = ux * cos_lab + side * np.cos(2 * np.pi * rng.random(n))
        ux = np.clip(ux, -1.0, 1.0)
        energy = energy * (1 - TRANSFER[element] * s2)
        root = np.sqrt(energy)
        escaped = (x < 0) if open_surface else np.zeros(n, bool)
        done = escaped | (energy < E_STOP)
        if done.any():
            k = ident[done]
            depth[k] = np.where(escaped[done], 0.0, x[done])
            layer_out[k], crossed_out[k] = layer[done], crossed[done]
            escaped_out[k], path_out[k] = escaped[done], path[done]
            keep = ~done
            ident, x, ux, path = ident[keep], x[keep], ux[keep], path[keep]
            root, layer, crossed = root[keep], layer[keep], crossed[keep]
    return dict(depth=depth, layer=layer_out, crossed=crossed_out,
                escaped=escaped_out, path=path_out,
                cross_energy=cross_energy, cross_cos=cross_cos)


# ---------------- dose matching ----------------
def sampled(depths):
    s = np.sort(depths)
    return (lambda x: np.searchsorted(s, x, side="right") / s.size,
            lambda h: np.quantile(s, h))


def gaussian(mean, std):
    return (lambda x: ndtr((x - mean) / std), lambda h: mean + std * ndtri(h))


def entries(profiles, thicknesses):
    start = [0.0]
    for k, thick in enumerate(thicknesses):
        fraction = profiles[k][0](start[k] + thick)
        start.append(float(profiles[k + 1][1](fraction)))
    return start


def matched(x, profiles, thicknesses):
    start = entries(profiles, thicknesses)
    tops = np.concatenate([[0.0], np.cumsum(thicknesses)])
    which = np.searchsorted(tops[1:], x, side="left")
    result = np.zeros_like(x)
    for k, (cdf, _) in enumerate(profiles):
        sel = which == k
        result[sel] = cdf(x[sel] - tops[k] + start[k])
    return result


def range_scaled(x, profiles, thick, entry):
    """Entry from the range ratio; deeper part rescaled to restore the dose."""
    top, deep = profiles[0][0], profiles[1][0]
    factor = (1 - top(thick)) / (1 - deep(entry))
    return np.where(x <= thick, top(x), 1 - factor * (1 - deep(x - thick + entry)))


GRID = np.arange(0.0, 2001.0)
BIN = 125


def errors(a, c):
    """Largest cumulative gap, area between curves, half summed bin gap."""
    bins = np.abs(np.diff(a[::BIN]) - np.diff(c[::BIN])).sum()
    return (np.abs(a - c).max(), np.abs(a - c).sum() * (GRID[1] - GRID[0]),
            0.5 * (bins + abs(a[0] - c[0])))


def silicon_part(c):
    mid, w = 0.5 * (GRID[1:] + GRID[:-1]), np.diff(c)
    mid, w = mid[mid > OXIDE], w[mid > OXIDE]
    mean = (w * mid).sum() / w.sum()
    return mean, np.sqrt((w * (mid - mean)**2).sum() / w.sum())


# ---------------- tests of the scattering law ----------------
eps_t, b_t = np.array([0.01, 0.1, 1.0]), np.array([5.0, 2.0, 0.7])
coulomb = sin2_half(eps_t, b_t, lambda r: np.ones_like(r))
assert np.allclose(coulomb, 1 / (1 + (2 * eps_t * b_t)**2), atol=1e-8)


def motion(_, s):
    r = np.hypot(s[0], s[1])
    f = sum(c * np.exp(-k * r) * (1 / r**2 + k / r) for c, k in zip(AMP, DEC))
    return [s[2], s[3], f * s[0] / r, f * s[1] / r]


orbit = solve_ivp(motion, (0, 450), [-60, 1.0, np.sqrt(0.2), 0],
                  method="DOP853", rtol=1e-10, atol=1e-12).y[:, -1]
s2_orbit = 0.5 * (1 - orbit[2] / np.hypot(orbit[2], orbit[3]))
s2_integral = float(sin2_half(0.1, 1.0))
assert abs(s2_orbit - s2_integral) < 1e-5
probe = np.random.default_rng(5)
le, bb = probe.uniform(LOG_EPS[0], LOG_EPS[-1], 2000), probe.uniform(0, 11, 2000)
table_error = np.abs(lookup(le, bb) - sin2_half(np.exp(le), bb)).max()
assert table_error < 2e-3


def kept_stopping(energy):
    """Part of nuclear stopping in Si inside the impact-parameter cutoff."""
    b = (np.arange(4000) + 0.5) * 0.01
    w = b * sin2_half(energy * EPS_PER_EV[0], b)
    return w[b < P_MAX * INV_A[0]].sum() / w.sum()


# ---------------- mean path: integral equation against Monte Carlo ----------
grid_e = np.geomspace(E_STOP, E0, 600)
p = (np.arange(800) + 0.5) * P_MAX / 800
w_p = 2 * p / P_MAX**2 * (P_MAX / 800)
rate_si, path_eq = SILICON["density"] * SIGMA, np.zeros(600)
path_eq[0] = 1 / rate_si
for i in range(1, 600):
    e, below = grid_e[i], grid_e[i - 1]
    s2 = lookup(np.full(p.size, np.log(e * EPS_PER_EV[0])), p * INV_A[0])
    left = e * (1 - TRANSFER[0] * s2)
    near = left > below
    part = np.where(near, (left - below) / (e - below), 0.0)
    known = np.where(near, (1 - part) * path_eq[i - 1],
                     np.interp(left, grid_e[:i], path_eq[:i], left=0.0))
    loss = drag(SILICON) * np.sqrt(e) / (e - below)
    path_eq[i] = ((1 + loss * path_eq[i - 1] + rate_si * (w_p * known).sum())
                  / (loss + rate_si * (1 - (w_p * part).sum())))
free = transport([SILICON, SILICON], OXIDE, 3000, 11, open_surface=False)
path_mc = free["path"].mean()
# 3 percent covers the energy grid and the sampling noise of 3000 ions
assert abs(path_mc / path_eq[-1] - 1) < 0.03

# ---------------- exact case: layers that differ only in density ------------
full = transport([SILICON, SILICON], OXIDE, 3000, 21)["depth"]
thin = transport([HALF, HALF], 2 * OXIDE, 3000, 21)["depth"]
pair = transport([SILICON, HALF], OXIDE, 3000, 21)["depth"]
stretched = np.where(full > OXIDE, OXIDE + 2 * (full - OXIDE), full)
density_error = np.abs(stretched - pair).max()
assert density_error < 1e-6
pair_cdf = sampled(pair)[0](GRID)
density_match = errors(matched(GRID, [sampled(full), sampled(thin)], [OXIDE]),
                       pair_cdf)
density_ignored = errors(sampled(thin)[0](GRID), pair_cdf)
assert density_match[0] < 0.005   # a few ions of 3000: spacing of the sample
assert density_match[1] < density_ignored[1]

# ---------------- main runs ----------------
run_ox = transport([SILICA, SILICA], OXIDE, IONS, 1)
run_si = transport([SILICON, SILICON], OXIDE, IONS, 2)
run_a = transport([SILICA, SILICON], OXIDE, IONS, 3)
run_b = transport([SILICA, SILICON], OXIDE, IONS, 4)
stack = {k: np.concatenate([run_a[k], run_b[k]]) for k in run_a}


def moments(run):
    z = run["depth"][~run["escaped"]]
    return z.mean(), z.std()


(R1, dR1), (R2, dR2) = moments(run_ox), moments(run_si)
R_stack, dR_stack = moments(stack)


def passage(run):
    """Front-side fraction, its never-crossed part, its returned part."""
    front = run["layer"] == 0
    return (front.mean(), (front & ~run["crossed"]).mean(),
            (front & run["crossed"]).mean())


front_ox, never_ox, back_ox = passage(run_ox)
front_st, never_st, back_st = passage(stack)
noise_never = np.sqrt(never_ox * (1 - never_ox) * 1.5 / IONS)
noise_back = np.sqrt(back_ox * (1 - back_ox) / IONS
                     + back_st * (1 - back_st) / (2 * IONS))
assert abs(never_ox - never_st) < 4 * noise_never

bulk = [sampled(run_ox["depth"]), sampled(run_si["depth"])]
gauss = [gaussian(R1, dR1), gaussian(R2, dR2)]
entry_bulk = entries(bulk, [OXIDE])[1]
entry_gauss = entries(gauss, [OXIDE])[1]
# a solution exists only if silicon alone reflects less than H at the interface
sampled_dose_error = abs(bulk[1][0](entry_bulk) - bulk[0][0](OXIDE))
assert sampled_dose_error < 2.5 / IONS


# state of ions when they first reach the joined planes
def arrival(run):
    e = run["cross_energy"][run["crossed"]]
    c = run["cross_cos"][run["crossed"]]
    root_n = np.sqrt(e.size)
    return e.mean(), e.std() / root_n, c.mean(), c.std() / root_n


arrive_ox = arrival(stack)
arrive_si = arrival(transport([SILICON, SILICON], entry_bulk, 5000, 6))

# ---------------- Gaussian formulas and dose conservation ----------------
root_t = brentq(lambda t: quad(lambda z: np.exp(-z * z / 2), (t - R2) / dR2,
                               (OXIDE - R1) / dR1)[0], R2 - 6 * dR2, R2 + 6 * dR2)
assert abs(root_t - (R2 + dR2 / dR1 * (OXIDE - R1))) < 1e-6
assert abs(root_t - entry_gauss) < 1e-6


def density(x, mean, std):
    return np.exp(-0.5 * ((x - mean) / std)**2) / (std * np.sqrt(2 * np.pi))


jump = density(root_t, R2, dR2) / density(OXIDE, R1, dR1)
assert abs(jump - dR1 / dR2) < 1e-8


def layer_doses(params, starts, thicknesses):
    ends = [s + d for s, d in zip(starts, thicknesses)]
    ends.append(params[-1][0] + 10 * params[-1][1])
    return [quad(density, s, e, args=q)[0]
            for s, e, q in zip(starts, ends, params)]


ox_q, si_q = (R1, dR1), (R2, dR2)
three = [gauss[0], gauss[1], gauss[0]]
three_doses = layer_doses([ox_q, si_q, ox_q], entries(three, [120.0, 150.0]),
                          [120.0, 150.0])
surface = quad(density, R1 - 10 * dR1, 0, args=ox_q)[0]
total_three = sum(three_doses) + surface
assert abs(total_three - 1) < 1e-7
entry_scaled = OXIDE * R2 / R1
assert abs(root_t - entry_scaled
           - (R1 - OXIDE) * (R2 / R1 - dR2 / dR1)) < 1e-6
total_scaled = surface + sum(layer_doses([ox_q, si_q], [0.0, entry_scaled], [OXIDE]))
formula = 1 + gauss[0][0](OXIDE) - gauss[1][0](entry_scaled)
assert abs(total_scaled - formula) < 1e-7

# ---------------- shape errors ----------------
ref = sampled(stack["depth"])[0](GRID)
model_bulk = matched(GRID, bulk, [OXIDE])
model_gauss = matched(GRID, gauss, [OXIDE])
model_range = range_scaled(GRID, bulk, OXIDE, entry_scaled)
ignored = bulk[1][0](GRID)
noise = errors(sampled(run_a["depth"])[0](GRID), sampled(run_b["depth"])[0](GRID))
err_bulk, err_gauss, err_range, err_ign = (
    errors(m, ref) for m in (model_bulk, model_gauss, model_range, ignored))

# in the oxide only ions that crossed and returned can make a difference;
# the added term is the sampling noise of two cumulative curves
oxide_gap = np.abs(model_bulk - ref)[GRID <= OXIDE].max()
oxide_bound = max(back_ox, back_st)
assert oxide_gap < oxide_bound + 2.2 * np.sqrt(1.5 / IONS)


def window_ratio(c):
    i = int(OXIDE)
    return (c[i + 25] - c[i]) / (c[i] - c[i - 25])


i_d = int(OXIDE)
count_hi = (ref[i_d + 25] - ref[i_d]) * 2 * IONS
count_lo = (ref[i_d] - ref[i_d - 25]) * 2 * IONS
ratio_noise = window_ratio(ref) * np.sqrt(1 / count_hi + 1 / count_lo)

# ---------------- output ----------------
print(f"Na energy {E0:.0f} eV, stop energy {E_STOP:.0f} eV, ions per run {IONS}")
print(f"oxide thickness {OXIDE:.0f} angstrom, dose {DOSE} per angstrom^2")
print(f"atomic density SiO2 {SILICA['density']}, Si {SILICON['density']} per angstrom^3")
print(f"masses Na {M_ION}, Si {M_T[0]}, O {M_T[1]} u; cutoff {P_MAX} angstrom")
print(f"sin^2(theta/2), eps=0.1 b=1: integral {s2_integral:.6f}, orbit {s2_orbit:.6f}")
print(f"largest table error in sin^2(theta/2): {table_error:.1e}")
print(f"nuclear stopping kept by cutoff: {kept_stopping(1000.):.4f} at 1000 eV, "
      f"{kept_stopping(100.):.4f} at 100 eV")
print(f"electronic loss at {E0:.0f} eV: SiO2 {drag(SILICA)*np.sqrt(E0):.2f}, "
      f"Si {drag(SILICON)*np.sqrt(E0):.2f} eV/angstrom")
print(f"mean path in Si: Monte Carlo {path_mc:.1f}, equation {path_eq[-1]:.1f} angstrom")
print(f"density-only stack: largest depth error {density_error:.1e} angstrom")
print(f"density-only stack: matched cumulative gap {density_match[0]:.4f}")
print(f"density-only stack: area error matched {density_match[1]:.2f}, "
      f"top layer ignored {density_ignored[1]:.2f} angstrom")
print(f"bulk SiO2: R {R1:.1f}, dR {dR1:.1f} angstrom, reflected {run_ox['escaped'].mean():.4f}")
print(f"bulk Si:   R {R2:.1f}, dR {dR2:.1f} angstrom, reflected {run_si['escaped'].mean():.4f}")
print(f"stack:     R {R_stack:.1f}, dR {dR_stack:.1f} angstrom, reflected {stack['escaped'].mean():.4f}")
print(f"relative straggling dR/R: SiO2 {dR1/R1:.4f}, Si {dR2/R2:.4f}")
print(f"entry coordinate in Si: sampled {entry_bulk:.1f}, Gaussian {entry_gauss:.1f}, "
      f"range-scaled {entry_scaled:.1f} angstrom")
print(f"sampled match: dose error / D {sampled_dose_error:.1e}")
for name, q in (("leaving oxide", arrive_ox), ("bulk Si at sampled entry", arrive_si)):
    print(f"first crossing, {name}: energy {q[0]:.0f} +- {q[1]:.0f} eV, "
          f"cosine {q[2]:.4f} +- {q[3]:.4f}")
print("three-layer Gaussian doses / D: " + ", ".join(f"{q:.5f}" for q in three_doses))
print(f"Gaussian weight above surface {surface:.5f}, three-layer total {total_three:.8f}")
print(f"range-scaled two-layer total dose / D before rescaling: {total_scaled:.5f}")
print(f"H at interface: bulk SiO2 {front_ox:.4f}, stack {front_st:.4f}, "
      f"Gaussian {gauss[0][0](OXIDE):.4f}")
print(f"never crossed: bulk SiO2 {never_ox:.4f}, stack {never_st:.4f}, "
      f"std error of difference {noise_never:.4f}")
print(f"crossed and returned: bulk SiO2 {back_ox:.4f}, stack {back_st:.4f}, "
      f"std error of difference {noise_back:.4f}")
print(f"largest cumulative gap inside oxide {oxide_gap:.4f}, bound {oxide_bound:.4f}")
print(f"dose in Si per angstrom^2: stack {DOSE*(1-front_st):.6f}, "
      f"matched {DOSE*(1-front_ox):.6f}")
print(f"Gaussian concentration ratio Si/SiO2 at interface: {jump:.4f}")
print(f"25-angstrom window ratio Si/SiO2: stack {window_ratio(ref):.3f} "
      f"+- {ratio_noise:.3f}, sampled match {window_ratio(model_bulk):.3f}, "
      f"Gaussian {window_ratio(model_gauss):.3f}")
print("errors: largest cumulative gap | area in angstrom | half summed bin gap")
for name, q in (("two stack runs (noise)", noise), ("sampled match", err_bulk),
                ("Gaussian match", err_gauss), ("range-scaled, rescaled", err_range),
                ("oxide ignored", err_ign)):
    print(f"  {name}: {q[0]:.4f} | {q[1]:.2f} | {q[2]:.4f}")
for name, c in (("stack", ref), ("sampled match", model_bulk),
                ("Gaussian match", model_gauss), ("range-scaled", model_range)):
    mean_c, std_c = silicon_part(c)
    print(f"ions in Si, {name}: mean depth {mean_c:.1f}, std {std_c:.1f} angstrom")
print("fraction per depth bin: stack | sampled match | Gaussian match")
for k in range(8):
    row = [c[(k + 1) * BIN] - c[k * BIN] for c in (ref, model_bulk, model_gauss)]
    print(f"  {k*BIN}-{(k+1)*BIN} angstrom: " + " | ".join(f"{q:.4f}" for q in row))
print("ALL CHECKS PASSED")
```

It prints:

```
Na energy 20000 eV, stop energy 20 eV, ions per run 20000
oxide thickness 250 angstrom, dose 0.01 per angstrom^2
atomic density SiO2 0.066, Si 0.05 per angstrom^3
masses Na 22.99, Si 28.09, O 16.0 u; cutoff 1.5 angstrom
sin^2(theta/2), eps=0.1 b=1: integral 0.629846, orbit 0.629846
largest table error in sin^2(theta/2): 7.9e-04
nuclear stopping kept by cutoff: 0.9983 at 1000 eV, 0.9701 at 100 eV
electronic loss at 20000 eV: SiO2 12.88, Si 11.68 eV/angstrom
mean path in Si: Monte Carlo 583.6, equation 580.8 angstrom
density-only stack: largest depth error 2.2e-12 angstrom
density-only stack: matched cumulative gap 0.0030
density-only stack: area error matched 0.63, top layer ignored 226.24 angstrom
bulk SiO2: R 390.5, dR 166.1 angstrom, reflected 0.0026
bulk Si:   R 410.3, dR 190.0 angstrom, reflected 0.0069
stack:     R 399.3, dR 179.4 angstrom, reflected 0.0020
relative straggling dR/R: SiO2 0.4254, Si 0.4629
entry coordinate in Si: sampled 246.3, Gaussian 249.7, range-scaled 262.7 angstrom
sampled match: dose error / D 0.0e+00
first crossing, leaving oxide: energy 10720 +- 24 eV, cosine 0.8577 +- 0.0009
first crossing, bulk Si at sampled entry: energy 11754 +- 66 eV, cosine 0.8450 +- 0.0026
three-layer Gaussian doses / D: 0.04237, 0.14911, 0.79915
Gaussian weight above surface 0.00937, three-layer total 1.00000000
range-scaled two-layer total dose / D before rescaling: 0.98033
H at interface: bulk SiO2 0.2152, stack 0.2254, Gaussian 0.1989
never crossed: bulk SiO2 0.1995, stack 0.1947, std error of difference 0.0035
crossed and returned: bulk SiO2 0.0157, stack 0.0307, std error of difference 0.0012
largest cumulative gap inside oxide 0.0102, bound 0.0307
dose in Si per angstrom^2: stack 0.007746, matched 0.007848
Gaussian concentration ratio Si/SiO2 at interface: 0.8744
25-angstrom window ratio Si/SiO2: stack 0.963 +- 0.031, sampled match 0.924, Gaussian 0.986
errors: largest cumulative gap | area in angstrom | half summed bin gap
  two stack runs (noise): 0.0166 | 5.28 | 0.0155
  sampled match: 0.0378 | 15.21 | 0.0349
  Gaussian match: 0.0514 | 17.37 | 0.0567
  range-scaled, rescaled: 0.0226 | 8.44 | 0.0213
  oxide ignored: 0.0306 | 14.72 | 0.0425
ions in Si, stack: mean depth 464.9, std 145.9 angstrom
ions in Si, sampled match: mean depth 480.8, std 152.9 angstrom
ions in Si, Gaussian match: mean depth 476.8, std 145.2 angstrom
ions in Si, range-scaled: mean depth 472.2, std 149.7 angstrom
fraction per depth bin: stack | sampled match | Gaussian match
  0-125 angstrom: 0.0488 | 0.0504 | 0.0456
  125-250 angstrom: 0.1746 | 0.1622 | 0.1439
  250-375 angstrom: 0.2495 | 0.2270 | 0.2267
  375-500 angstrom: 0.2395 | 0.2403 | 0.2554
  500-625 angstrom: 0.1702 | 0.1778 | 0.1895
  625-750 angstrom: 0.0832 | 0.0937 | 0.0926
  750-875 angstrom: 0.0255 | 0.0362 | 0.0298
  875-1000 angstrom: 0.0059 | 0.0080 | 0.0063
ALL CHECKS PASSED
```
